# Why Amorphous Coordination Numbers Depend on the Distance Cutoff: test program

```python
# Result under test: the mean coordination number
#   n(c) = 4 pi rho * integral_0^c r^2 g(r) dr
# depends on the cutoff c with slope dn/dc = 4 pi rho c^2 g(c).
# rho: atoms per cubic angstrom; g: total pair distribution;
# R(r) = 4 pi rho r^2 g(r): neighbours per angstrom of distance.
# Independent check: neighbours counted in sampled atomic boxes.
# The boxes hold a cubic lattice with alternating short and long
# spacings and Gaussian displacements (sigma per component).
# Lengths are in angstrom throughout.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.spatial import cKDTree

rho, cutoff, g_cut, shift = 0.03, 3.2, 0.8, 0.1
short = 2.8
period = 2.0 * rho ** (-1.0 / 3.0)
long_spacing = period - short

# All lattice separations seen from one atom (all sites equivalent).
line = np.array([k * period + o for k in range(-2, 3)
                 for o in (0.0, short)])
gx, gy, gz = np.meshgrid(line, line, line)
separations = np.sqrt(gx**2 + gy**2 + gz**2).ravel()
separations = separations[(separations > 1e-9) & (separations < 8.0)]
nodes, weights = np.polynomial.legendre.leggauss(240)


def radial(r, sigma):
    """Neighbours per angstrom from the analytic distance density."""
    r = np.atleast_1d(np.asarray(r, float))[:, None]
    d = separations[None, :]
    s = np.sqrt(2.0) * sigma
    bell = (np.exp(-(r - d)**2 / (2 * s*s))
            - np.exp(-(r + d)**2 / (2 * s*s)))
    return np.sum(r * bell / (d * s * np.sqrt(2*np.pi)), axis=1)


def pair_g(r, sigma):
    return float(radial(r, sigma)[0] / (4*np.pi*rho*r*r))


def integrate(func, low, high):
    x = 0.5*(high - low)*nodes + 0.5*(high + low)
    return float(0.5*(high - low)*np.sum(weights*func(x)))


def coordination(c, sigma):
    return integrate(lambda r: radial(r, sigma), 0.0, c)


def sample_box(periods, sigma, rng):
    axis = np.array([k*period + o for k in range(periods)
                     for o in (0.0, short)])
    grid = np.meshgrid(axis, axis, axis, indexing="ij")
    pos = np.stack([q.ravel() for q in grid], axis=1)
    length = periods*period
    pos = np.mod(pos + rng.normal(0.0, sigma, pos.shape), length)
    pos[pos >= length] = 0.0
    return pos, cKDTree(pos, boxsize=length)


def count_each(pos, tree, c):
    return tree.query_ball_point(pos, c, return_length=True) - 1


# Direct estimate from the three given numbers.
slope = 4*np.pi*rho*cutoff**2*g_cut
linear = slope*shift
outward = 4*np.pi*rho*g_cut*((cutoff + shift)**3 - cutoff**3)/3
inward = 4*np.pi*rho*g_cut*(cutoff**3 - (cutoff - shift)**3)/3
assert inward < linear < outward

# Disorder chosen so that the model has the stated g at the cutoff.
sigma = brentq(lambda q: pair_g(cutoff, q) - g_cut, 0.12, 0.25)

# Count neighbours in sampled boxes and compare with the integral.
rng = np.random.default_rng(12345)
radii = np.array([3.0, 3.1, 3.2, 3.3])
box_means, labels = [], []
for _ in range(30):
    pos, tree = sample_box(10, sigma, rng)
    each = np.array([count_each(pos, tree, c) for c in radii])
    box_means.append(each.mean(axis=1))
    labels.append(each)
box_means = np.array(box_means)
labels = np.concatenate(labels, axis=1)
counted = box_means.mean(axis=0)
error = box_means.std(axis=0, ddof=1)/np.sqrt(len(box_means))
formula = np.array([coordination(c, sigma) for c in radii])
assert np.all(error < 0.01)
assert np.all(np.abs(counted - formula) < 5*error)
steps = np.diff(box_means, axis=1)
step_error = steps.std(axis=0, ddof=1)/np.sqrt(len(steps))
assert np.all(np.abs(steps.mean(axis=0) - np.diff(formula))
              < 5*step_error)
# Centred change: only third-order terms and sampling noise remain.
centred = 0.5*(counted[3] - counted[1])
assert abs(centred - linear) < 0.015

# Second derivative of n from the derived formula and differences.
h = 0.005
g_prime = (pair_g(cutoff + h, sigma) - pair_g(cutoff - h, sigma))/(2*h)
second = 4*np.pi*rho*(2*cutoff*g_cut + cutoff**2*g_prime)
second_num = (coordination(cutoff + h, sigma)
              + coordination(cutoff - h, sigma)
              - 2*coordination(cutoff, sigma))/h**2
assert abs(second - second_num) < 0.02

# At the minimum of g the coordination number is still not stationary.
found = minimize_scalar(lambda r: pair_g(r, sigma),
                        bounds=(2.9, 3.5), method="bounded",
                        options={"xatol": 1e-8})
r_min, g_min = float(found.x), float(found.fun)
assert g_min < pair_g(r_min - 0.1, sigma)
assert g_min < pair_g(r_min + 0.1, sigma)
slope_min = (coordination(r_min + h, sigma)
             - coordination(r_min - h, sigma))/(2*h)
assert abs(slope_min - 4*np.pi*rho*r_min**2*g_min) < 0.01
assert slope_min > 1.0

# Ordered contrast: an empty gap gives a true plateau.
sigma_cold = 0.05
pos, tree = sample_box(10, sigma_cold, rng)
cold_count = [count_each(pos, tree, c).mean() for c in (3.1, 3.3)]
cold_change = (coordination(3.3, sigma_cold)
               - coordination(3.1, sigma_cold))
assert abs(cold_count[1] - cold_count[0]) < 1e-3
assert abs(cold_change) < 1e-3

# A smooth cutoff also leaves a nonzero slope.
width = 0.05


def smooth_count(c):
    return integrate(lambda r: radial(r, sigma)
                     / (1 + np.exp((r - c)/width)), 0.0, 4.5)


smooth_diff = (smooth_count(cutoff + h)
               - smooth_count(cutoff - h))/(2*h)
smooth_slope = integrate(
    lambda r: radial(r, sigma)
    / (4*width*np.cosh((r - cutoff)/(2*width))**2), 0.0, 4.5)
assert abs(smooth_diff - smooth_slope) < 0.02
assert smooth_slope > 1.0

# Scatter of single 216-atom snapshots.
small = []
for _ in range(300):
    pos, tree = sample_box(3, sigma, rng)
    pairs = tree.count_neighbors(tree, np.array([3.2, 3.3]))
    small.append(pairs/len(pos) - 1.0)
small = np.array(small)
scatter_n = small[:, 0].std(ddof=1)
scatter_step = (small[:, 1] - small[:, 0]).std(ddof=1)

# Heating: harmonic mean-square displacement per component.
# Atoms are independent oscillators here; correlated motion of
# neighbours would make the changes of n and of the slope smaller.
mass = 100*const.atomic_mass
quantum = 0.010*const.e
omega = quantum/const.hbar


def mean_square(temp):
    x = quantum/(2*const.k*temp)
    return const.hbar/(2*mass*omega)/np.tanh(x)*1e20


level = np.arange(2000)
for temp in (300.0, 400.0):
    boltz = np.exp(-level*quantum/(const.k*temp))
    direct = (np.sum(boltz*(2*level + 1))/np.sum(boltz)
              * const.hbar/(2*mass*omega)*1e20)
    assert abs(direct/mean_square(temp) - 1) < 1e-9
assert mean_square(300.0) < sigma**2
sigma_hot = np.sqrt(sigma**2 + mean_square(400.0) - mean_square(300.0))
n_ref = coordination(cutoff, sigma)
n_hot = coordination(cutoff, sigma_hot)
slope_hot = float(radial(cutoff, sigma_hot)[0])

print(f"Density: {rho:.3f} per A^3 = {rho*1000:.0f} per nm^3")
print(f"Cutoff: {cutoff:.1f} A; g at cutoff: {g_cut:.1f}")
print(f"Cutoff shift: {shift:.1f} A")
print(f"Slope dn/dc: {slope:.3f} per A = {slope*10:.1f} per nm")
print(f"First-order change of n: {linear:.4f}")
print(f"Constant g, outward change: {outward:.4f}")
print(f"Constant g, inward change: {inward:.4f}")
print(f"Cutoff mismatch for 0.1 in n: {0.1/slope:.4f} A")
print(f"Model short spacing: {short:.3f} A")
print(f"Model long spacing: {long_spacing:.3f} A")
print(f"Model sigma per component: {sigma:.4f} A")
print(f"Atoms sampled: {labels.shape[1]}")
for c, a, b, e in zip(radii, formula, counted, error):
    print(f"c={c:.1f} A: n integral {a:.4f}, counted {b:.4f}"
          f", std. error {e:.4f}")
print(f"Counted change 3.2 to 3.3 A: {counted[3]-counted[2]:.4f}")
print(f"Counted change 3.1 to 3.2 A: {counted[2]-counted[1]:.4f}")
print(f"Counted change 3.0 to 3.2 A: {counted[2]-counted[0]:.4f}")
print(f"Half of counted change 3.1 to 3.3 A: {centred:.4f}")
for i in (1, 2, 3):
    v = labels[i]
    share = [100*np.mean(v <= 2), 100*np.mean(v == 3),
             100*np.mean(v == 4), 100*np.mean(v >= 5)]
    print(f"c={radii[i]:.1f} A, % with <=2, 3, 4, >=5: "
          + ", ".join(f"{q:.1f}" for q in share))
relabelled = 100*np.mean(labels[3] != labels[2])
print(f"Atoms whose count changes, 3.2 to 3.3 A: {relabelled:.1f} %")
print(f"Minimum of g: r = {r_min:.3f} A, g = {g_min:.4f}")
print(f"Slope dn/dc at that minimum: {slope_min:.3f} per A")
print(f"Model g' at 3.2 A: {g_prime:.3f} per A")
print(f"Model second derivative of n: {second:.3f} per A^2")
print(f"Second-order term for 0.1 A: {0.5*second*shift**2:.4f}")
print(f"Ordered lattice sigma: {sigma_cold:.2f} A")
print(f"Ordered n at 3.1, 3.3 A (counted): "
      f"{cold_count[0]:.4f}, {cold_count[1]:.4f}")
print(f"Ordered change 3.1 to 3.3 A (integral): {cold_change:.1e}")
print(f"Smooth cutoff width w: {width:.2f} A")
print(f"Smooth cutoff slope: {smooth_slope:.3f} per A")
print(f"Model neighbours below 2.4 A: {coordination(2.4, sigma):.3f}")
print(f"5% density error, change of n: {0.05*n_ref:.3f}")
print(f"5% density error, change of 0.1 A step: {0.05*linear:.4f}")
print(f"216-atom snapshot scatter of n: {scatter_n:.3f}")
print(f"216-atom snapshot scatter of 0.1 A step: {scatter_step:.3f}")
print(f"Oscillator: {mass/const.atomic_mass:.0f} u, "
      f"{quantum/const.e*1000:.0f} meV")
print(f"Thermal rms at 300 K: {np.sqrt(mean_square(300.0)):.4f} A")
print(f"Thermal rms at 400 K: {np.sqrt(mean_square(400.0)):.4f} A")
print(f"Heating 300 to 400 K, change of n: {n_hot-n_ref:+.4f}")
print(f"Slope dn/dc at 400 K: {slope_hot:.3f} per A")
print("OK")
```

It prints:

```
Density: 0.030 per A^3 = 30 per nm^3
Cutoff: 3.2 A; g at cutoff: 0.8
Cutoff shift: 0.1 A
Slope dn/dc: 3.088 per A = 30.9 per nm
First-order change of n: 0.3088
Constant g, outward change: 0.3186
Constant g, inward change: 0.2993
Cutoff mismatch for 0.1 in n: 0.0324 A
Model short spacing: 2.800 A
Model long spacing: 3.637 A
Model sigma per component: 0.2045 A
Atoms sampled: 240000
c=3.0 A: n integral 2.2030, counted 2.2012, std. error 0.0022
c=3.1 A: n integral 2.5601, counted 2.5586, std. error 0.0016
c=3.2 A: n integral 2.8790, counted 2.8756, std. error 0.0013
c=3.3 A: n integral 3.1922, counted 3.1865, std. error 0.0013
Counted change 3.2 to 3.3 A: 0.3109
Counted change 3.1 to 3.2 A: 0.3170
Counted change 3.0 to 3.2 A: 0.6744
Half of counted change 3.1 to 3.3 A: 0.3139
c=3.1 A, % with <=2, 3, 4, >=5: 39.3, 58.3, 2.4, 0.0
c=3.2 A, % with <=2, 3, 4, >=5: 20.2, 70.5, 9.0, 0.4
c=3.3 A, % with <=2, 3, 4, >=5: 7.6, 68.2, 22.0, 2.2
Atoms whose count changes, 3.2 to 3.3 A: 26.8 %
Minimum of g: r = 3.255 A, g = 0.7814
Slope dn/dc at that minimum: 3.121 per A
Model g' at 3.2 A: -0.676 per A
Model second derivative of n: -0.680 per A^2
Second-order term for 0.1 A: -0.0034
Ordered lattice sigma: 0.05 A
Ordered n at 3.1, 3.3 A (counted): 2.9998, 3.0000
Ordered change 3.1 to 3.3 A (integral): 3.9e-05
Smooth cutoff width w: 0.05 A
Smooth cutoff slope: 3.250 per A
Model neighbours below 2.4 A: 0.202
5% density error, change of n: 0.144
5% density error, change of 0.1 A step: 0.0154
216-atom snapshot scatter of n: 0.050
216-atom snapshot scatter of 0.1 A step: 0.055
Oscillator: 100 u, 10 meV
Thermal rms at 300 K: 0.1046 A
Thermal rms at 400 K: 0.1205 A
Heating 300 to 400 K, change of n: -0.0087
Slope dn/dc at 400 K: 3.237 per A
OK
```
